# The Hylleraas energy functional and the lowest triplet S state of Li⁺

Dear colleague,

The energy you need to remove an electron from the lowest $^3S$ state of Li$^+$ can be bounded from below with a few factorials and one small matrix. I derive the bound for you in seven problems.

I take an infinitely heavy point nucleus of charge $Z$ at the origin, two nonrelativistic electrons and no external field. Lengths are in bohr and energies in hartree (1 hartree = 27.2114 eV). The Hamiltonian is

$$H=-\tfrac12\nabla_1^2-\tfrac12\nabla_2^2+V,\qquad V=-\frac{Z}{r_1}-\frac{Z}{r_2}+\frac1{r_{12}}.$$

The spatial wavefunction $\psi$ is real and continuous, and both it and its gradient are square integrable. With the kinetic term integrated by parts, its energy is

$$E=\frac{\int\left[\tfrac12\left(|\nabla_1\psi|^2+|\nabla_2\psi|^2\right)+V\psi^2\right]d\tau}{\int\psi^2\,d\tau},\qquad d\tau=d^3r_1\,d^3r_2. \tag{1}$$

An $S$ state is unchanged when both electrons are rotated together about the nucleus. It is therefore a function of the three sides of the triangle formed by the particles, or equally of the Hylleraas coordinates

$$s=r_1+r_2,\qquad t=r_1-r_2,\qquad u=r_{12}.$$

Subscripts $s$, $t$, $u$ on a function denote partial derivatives.

## Problem 1. The volume element

*Find the range of $s,t,u$, and reduce $d\tau$ for an integrand that depends on these three variables.*

**Solution.** The triangle inequalities $|r_1-r_2|\le r_{12}\le r_1+r_2$ give $|t|\le u\le s$.

Let $\theta$ be the angle between $\mathbf r_1$ and $\mathbf r_2$. The direction of $\mathbf r_1$ contributes $4\pi$ and the azimuth of $\mathbf r_2$ about it contributes $2\pi$, leaving $8\pi^2r_1^2r_2^2\sin\theta\,dr_1\,dr_2\,d\theta$. At fixed radii, the law of cosines $u^2=r_1^2+r_2^2-2r_1r_2\cos\theta$ gives $u\,du=r_1r_2\sin\theta\,d\theta$. Since $r_1=(s+t)/2$ and $r_2=(s-t)/2$, we have $r_1r_2=(s^2-t^2)/4$ and $dr_1\,dr_2=\tfrac12\,ds\,dt$. Hence

$$d\tau=\pi^2w\,ds\,dt\,du,\qquad w=u(s^2-t^2). \tag{2}$$

## Problem 2. The energy densities

*Express the kinetic and potential terms of (1) in $s,t,u$.*

**Solution.** Introduce the unit vectors $\mathbf e_1=\mathbf r_1/r_1$, $\mathbf e_2=\mathbf r_2/r_2$ and $\mathbf e=(\mathbf r_1-\mathbf r_2)/u$. The chain rule gives

$$\nabla_1\psi=(\psi_s+\psi_t)\,\mathbf e_1+\psi_u\,\mathbf e,\qquad \nabla_2\psi=(\psi_s-\psi_t)\,\mathbf e_2-\psi_u\,\mathbf e.$$

To square these you need the cosines of the triangle's angles at the two electrons. With $r_1^2-r_2^2=st$, they are

$$\gamma_1=\mathbf e_1\cdot\mathbf e=\frac{u^2+st}{u(s+t)},\qquad \gamma_2=-\mathbf e_2\cdot\mathbf e=\frac{u^2-st}{u(s-t)}.$$

The products $\psi_s\psi_t$ cancel between the two squares, so

$$\tfrac12\left(|\nabla_1\psi|^2+|\nabla_2\psi|^2\right)=\psi_s^2+\psi_t^2+\psi_u^2+(\gamma_1+\gamma_2)\psi_s\psi_u+(\gamma_1-\gamma_2)\psi_t\psi_u. \tag{3}$$

The common denominator of the cosines is the weight $w$ of (2):

$$\gamma_1+\gamma_2=\frac{2s(u^2-t^2)}{w},\qquad \gamma_1-\gamma_2=\frac{2t(s^2-u^2)}{w}. \tag{4}$$

For the potential, $1/r_1+1/r_2=4s/(s^2-t^2)$ gives

$$wV=-(4Zsu-s^2+t^2). \tag{5}$$

Multiplication by $w$ thus removes every denominator, including the three Coulomb singularities.

## Problem 3. Exchange symmetry and the functional

*Show that for a singlet or a triplet the region $t\ge0$ suffices, and assemble the energy.*

**Solution.** Exchanging the electrons reverses $t$ and leaves $s$ and $u$ unchanged. The complete wavefunction must be antisymmetric. A singlet spin function is antisymmetric, so its $\psi$ is even in $t$; a triplet spin function is symmetric, so its $\psi$ is odd in $t$. A triplet function therefore vanishes at $t=0$, and because $|t|\le u$ it vanishes where the electrons meet.

In either case $\psi_s$ and $\psi_u$ have the parity of $\psi$, while $\psi_t$ has the opposite parity. All the squares and the product $\psi_s\psi_u$ are then even. The product $\psi_t\psi_u$ is odd, but so is its coefficient in (4). Each integrand is even, and each integral is twice its part with $t\ge0$.

Insert (2)–(5) into (1) and cancel the common factor $2\pi^2$. The result is the **Hylleraas functional**, in hartree:

$$\boxed{E=\frac{M-L}{N}} \tag{6}$$

with

$$N=\int u(s^2-t^2)\,\psi^2,\qquad L=\int(4Zsu-s^2+t^2)\,\psi^2,$$

$$M=\int\Big\{u(s^2-t^2)\left(\psi_s^2+\psi_t^2+\psi_u^2\right)+2s(u^2-t^2)\,\psi_s\psi_u+2t(s^2-u^2)\,\psi_t\psi_u\Big\}.$$

Here and below, an integral without differentials means

$$\int=\int_0^\infty ds\int_0^s du\int_0^u dt.$$

The kinetic energy is $M/N$ and the potential energy is $-L/N$. By the variational principle, any admissible $\psi$ odd in $t$ gives an upper bound to the lowest $^3S$ energy.

## Problem 4. The length scale

*Let $N$, $L$, $M$ belong to a function $\phi(s,t,u)$, with $L>0$. Find the best $k>0$ in $\psi=\phi(ks,kt,ku)$.*

**Solution.** Change variables to $ks,kt,ku$. The three differentials supply $k^{-3}$. The cubic weights in $N$ and $M$ supply another $k^{-3}$, the quadratic weight in $L$ supplies $k^{-2}$, and each pair of derivatives supplies $k^2$. The integrals for $\psi$ are thus $k^{-6}N$, $k^{-5}L$ and $k^{-4}M$, and

$$E(k)=\frac{k^2M-kL}{N}. \tag{7}$$

This parabola has its minimum at

$$k=\frac{L}{2M},\qquad E=-\frac{L^2}{4MN}. \tag{8}$$

At that scale the kinetic energy is $-E$ and the potential energy is $2E$, so the trial function satisfies the virial theorem.

## Problem 5. The integrals and a first triplet function

*Integrate $e^{-s}s^at^bu^c$ with the weights that occur in (6). Then find the best energy for $\phi=t\,e^{-s/2}$.*

**Solution.** Take integers with $b>-1$, $b+c>-2$ and $a+b+c>-3$, and put $p=a+b+c$. The $t$ integration gives $u^{b+1}/(b+1)$, the $u$ integration then gives $s^{b+c+2}/(b+c+2)$, and the $s$ integration gives a factorial:

$$J(a,b,c)=\int e^{-s}s^at^bu^c=\frac{(p+2)!}{(b+1)(b+c+2)}.$$

Call the same integral $W$, $P$ or $Q$ when it carries the extra weight $u(s^2-t^2)$, $s(u^2-t^2)$ or $t(s^2-u^2)$, respectively. Each is a difference of two values of $J$ with shifted arguments:

$$W(a,b,c)=(p+5)!\left[\frac1{(b+1)(b+c+3)}-\frac1{(b+3)(b+c+5)}\right],$$

$$P(a,b,c)=\frac{2\,(p+5)!}{(b+1)(b+3)(b+c+4)},$$

$$Q(a,b,c)=\frac{2\,(p+5)!}{(b+2)(b+c+3)(b+c+5)}.$$

The repulsion weight $s^2-t^2$ equals $w/u$, so its integral is $W(a,b,c-1)$.

For $\phi=t\,e^{-s/2}$ we have $\phi_u=0$ and $\phi_s^2+\phi_t^2=(t^2/4+1)e^{-s}$. Therefore

$$N=W(0,2,0),\qquad M=\tfrac14W(0,2,0)+W(0,0,0),\qquad L=4ZJ(1,2,1)-W(0,2,-1).$$

The values are $W(0,2,0)$ = 192, $W(0,0,0)$ = 32, $J(1,2,1)$ = 48 and $W(0,2,-1)$ = 36. They give $M/N=5/12$ and $L/N=Z-3/16$. For $Z>3/16$, equation (8) yields

$$k=\frac65\left(Z-\frac3{16}\right),\qquad E=-\frac35\left(Z-\frac3{16}\right)^2. \tag{9}$$

By the Hunziker–van Winter–Zhislin theorem, the continuum of our Hamiltonian begins at $-Z^2/2$, the ground energy of the one-electron ion. The energy (9) lies below this threshold when $Z$ exceeds $(3/16)/(1-\sqrt{5/6})$ = 2.15. A single term therefore proves that Li$^+$ has a bound $^3S$ state.

## Problem 6. Many terms

*Turn (7) into a matrix problem for $\phi=\sum_i x_i\phi_i$, where each $\phi_i$ has the form $e^{-s/2}s^lt^mu^n$ with integers $l,n\ge0$ and positive odd $m$.*

**Solution.** Differentiation with respect to $s$, $t$ or $u$ multiplies such a function by $l/s-\tfrac12$, $m/t$ or $n/u$, respectively. Let $\phi_i$ have exponents $(l,m,n)$ and $\phi_j$ have $(l',m',n')$, and put $a=l+l'$, $b=m+m'$, $c=n+n'$. To obtain symmetric matrices, replace $2\psi_s\psi_u$ by $\phi_{i,s}\phi_{j,u}+\phi_{j,s}\phi_{i,u}$, and treat $2\psi_t\psi_u$ likewise. Collecting powers gives

$$N_{ij}=W(a,b,c),\qquad L_{ij}=4ZJ(a+1,b,c+1)-W(a,b,c-1), \tag{10}$$

$$\begin{aligned}M_{ij}={}&\tfrac14W(a,b,c)-\tfrac a2W(a-1,b,c)+ll'\,W(a-2,b,c)\\&+mm'\,W(a,b-2,c)+nn'\,W(a,b,c-2)\\&+(ln'+l'n)\,P(a-1,b,c-1)-\tfrac c2P(a,b,c-1)\\&+(mn'+m'n)\,Q(a,b-1,c-1).\end{aligned} \tag{11}$$

Since $b\ge2$ and $a,c\ge0$, every $J$ involved meets the conditions of Problem 5.

Equation (7) is now a ratio of two quadratic forms in the coefficients. Setting its derivatives with respect to the $x_i$ to zero gives

$$\left(k^2\mathbf M-k\mathbf L\right)\mathbf x=E\,\mathbf N\mathbf x. \tag{12}$$

The matrix $\mathbf N$ is positive definite, because the basis functions are linearly independent and $w>0$ inside the region. The lowest eigenvalue is thus the minimum of the ratio. Adding functions at fixed $k$ cannot raise it, since the previous minimizer remains available.

## Problem 7. The lowest triplet S state of Li⁺

*Set $Z=3$ and keep the scale from (9), $k$ = 3.375. Solve (12) with the powers $t$ and $t^3$. Then enlarge the basis to $m=1,3,5$, $l=0,1,2$, $n=0,1$, and bound the ionization energy.*

**Solution.** For $\phi_1=t\,e^{-s/2}$ and $\phi_2=t^3e^{-s/2}$, equations (10) and (11) give these entries:

| Matrix | Entry 11 | Entries 12 and 21 | Entry 22 |
|---|---|---|---|
| $\mathbf N$ | 192 | 4608 | 230400 |
| $\mathbf L$ | 540 | 13200 | 666720 |
| $\mathbf M$ | 80 | 1728 | 99072 |

The condition $\det(k^2\mathbf M-k\mathbf L-E\mathbf N)=0$ is a quadratic that you can solve by hand. Its lower root is -5.0530 hartree, and the corresponding function is

$$\psi\propto\left[kt+\lambda(kt)^3\right]e^{-ks/2},$$

with $\lambda=x_2/x_1$ = 0.0372.

Each row of the next table uses all combinations of exponents up to the limits shown, with $m$ odd. The last column is the distance below the threshold $-Z^2/2=-9/2$ hartree, which belongs to Li$^{2+}(1s)$ and a free electron at rest.

| Terms | Largest $m$ | Largest $l$ | Largest $n$ | $E$ (hartree) | $-Z^2/2-E$ (eV) |
|---|---|---|---|---|---|
| 1 | 1 | 0 | 0 | -4.7461 | 6.697 |
| 2 | 3 | 0 | 0 | -5.0530 | 15.047 |
| 3 | 5 | 0 | 0 | -5.0685 | 15.469 |
| 6 | 5 | 1 | 0 | -5.1018 | 16.377 |
| 9 | 5 | 2 | 0 | -5.1075 | 16.530 |
| 18 | 5 | 2 | 1 | -5.1101 | 16.600 |

Each enlargement lowers the energy. In the first five rows $\psi_u=0$. The last row adds nine functions that contain the interelectronic distance, which brings both cross terms of $M$ into play and lowers the energy by a further 70.8 meV.

For a bound from the other side, drop the positive repulsion $1/r_{12}$. The lowest antisymmetric spatial function then has one electron in the first hydrogenic shell and one in the second, with energy $-Z^2/2-Z^2/8=-5Z^2/8$.

For a fixed point nucleus and nonrelativistic electrons, the lowest $^3S$ level of Li$^+$ therefore lies between -5.6250 and -5.1101 hartree. To the digits shown, the energy you need to ionize it is **at least 16.600 eV**.

Yours sincerely